# Spin-orbit torque per current density versus torque at fixed electric field: test program

```python
# Result under test: spin-orbit torque per area is
#   tau = (hbar/2e) * T * S * E,
#   T = 2 L G tanh(d/2L) / (sigma + 2 L G coth(d/L)),
# so efficiency per field is xi_E = T*S and per current density xi_j = T*S*rho.
# Metal B has larger xi_j but smaller torque at equal field E exactly when
#   1 < xi_j(B)/xi_j(A) < rho(B)/rho(A).
# Symbols: S spin Hall conductivity in units of hbar/2e, rho = 1/sigma
# resistivity, L spin diffusion length, d metal thickness, G real spin-mixing
# conductance per area. Magnetization is perpendicular to the injected spin.
# All internal values are in SI units.
from collections import namedtuple
import numpy as np
from scipy.constants import hbar, e
from scipy.optimize import brentq

Metal = namedtuple("Metal", "rho S L")
A = Metal(25e-8, 4.0e5, 3.0e-9)     # rough platinum-like values
B = Metal(200e-8, 1.0e5, 1.5e-9)    # round values, resistive model metal
thickness = 5e-9
mixing = 1e15
field = 2.5e4


def transmission(m, d=thickness, G=mixing):
    a = 2 * m.L * G
    return a * np.tanh(d / (2 * m.L)) / (1 / m.rho + a / np.tanh(d / m.L))


def solve_channels(m, E, d=thickness, G=mixing, n=401):
    """Current balance for both spin channels on a grid.
    Returns spin current into the magnet (charge units) and V_up - V_down."""
    h = d / (n - 1)
    sigma = 1 / m.rho
    link = sigma / (2 * h)
    flip = sigma / (4 * m.L**2)
    M = np.zeros((2 * n, 2 * n))
    source = np.zeros(2 * n)
    for sign, start in ((1, 0), (-1, n)):
        i = np.arange(start, start + n - 1)
        M[i, i] += link
        M[i + 1, i + 1] += link
        M[i, i + 1] -= link
        M[i + 1, i] -= link
        source[i] -= sign * m.S * E / 2
        source[i + 1] += sign * m.S * E / 2
    exchange = np.full(n, flip * h)
    exchange[[0, -1]] /= 2
    exchange[-1] += G / 2           # spin absorbed by the magnet
    up = np.arange(n)
    down = up + n
    M[up, up] += exchange
    M[down, down] += exchange
    M[up, down] -= exchange
    M[down, up] -= exchange
    M[0, 0] += link                 # fixes the free zero of potential
    V = np.linalg.solve(M, source)
    U = V[:n] - V[n:]
    return G * U[-1], U


def torque(m, E):
    return hbar / (2 * e) * solve_channels(m, E)[0]


# Closed transmission formula against the two-channel grid solution.
for m in (A, B):
    numerical = solve_channels(m, field)[0] / (m.S * field)
    assert abs(numerical / transmission(m) - 1) < 1e-4
# Thick metal and transparent interface: the full spin Hall current arrives.
thick = solve_channels(A, field, d=40e-9, G=1e18)[0] / (A.S * field)
assert abs(thick - 1) < 2e-3

TA, TB = transmission(A), transmission(B)
xiE_A, xiE_B = TA * A.S, TB * B.S
xij_A, xij_B = xiE_A * A.rho, xiE_B * B.rho
r_field = xiE_B / xiE_A
r_current = xij_B / xij_A

# The counterexample itself, from grid solutions under each constraint.
tau_A, tau_B = torque(A, field), torque(B, field)
j_common = field / A.rho
tau_B_same_j = torque(B, j_common * B.rho)
assert tau_B < tau_A < tau_B_same_j
assert abs(tau_B / tau_A / r_field - 1) < 2e-4
assert abs(tau_B_same_j / tau_A / r_current - 1) < 2e-4

# Both edges of the reversal window, approached from both sides.
S_high = TA * A.S / TB
S_low = S_high * A.rho / B.rho


def is_reversed(S):
    trial = B._replace(S=S)
    wins_at_current = torque(trial, j_common * B.rho) > tau_A
    loses_at_field = torque(trial, field) < tau_A
    return bool(wins_at_current and loses_at_field)


assert not is_reversed(0.98 * S_low) and is_reversed(1.02 * S_low)
assert is_reversed(0.98 * S_high) and not is_reversed(1.02 * S_high)

# Equal Joule power per volume in the heavy metal.
power = field**2 / A.rho
r_power = np.sqrt(r_field * r_current)
direct = torque(B, np.sqrt(power * B.rho)) / torque(A, np.sqrt(power * A.rho))
assert abs(direct / r_power - 1) < 2e-4

# Conducting magnet in parallel, strip resistance and real voltage source.
magnet_t, magnet_rho, magnet_M = 1e-9, 100e-8, 1e6
length, width = 400e-9, 100e-9
sheet_A = thickness / A.rho + magnet_t / magnet_rho
sheet_B = thickness / B.rho + magnet_t / magnet_rho
R_A, R_B = length / (width * sheet_A), length / (width * sheet_B)
r_total_current = r_field * sheet_A / sheet_B
r_total_power = r_field * np.sqrt(sheet_A / sheet_B)
R_cross = R_A * R_B * (1 - r_field) / (r_field * R_B - R_A)


def driven_ratio(R_source):
    E_A = R_A / (R_A + R_source)
    E_B = R_B / (R_B + R_source)
    return (tau_B * E_B) / (tau_A * E_A)


R_root = brentq(lambda R: driven_ratio(R) - 1, 0, 1e5)
assert abs(R_root / R_cross - 1) < 2e-3

# Sizes of neglected effects.
oxide_t, oxide_k = 100e-9, 1.4
heat_A = sheet_A * field**2 * oxide_t / oxide_k
heat_B = sheet_B * field**2 * oxide_t / oxide_k
temp_coeff, warming = 0.003, 60.0
growth = 1 + temp_coeff * warming
A_warm = Metal(A.rho * growth, A.S, A.L / growth)
r_warm = xiE_B / (transmission(A_warm) * A.S)
assert abs(tau_B / torque(A_warm, field) / r_warm - 1) < 2e-4
inverse = []
for m in (A, B):
    U = solve_channels(m, field)[1]
    change = m.S * m.rho * (U[-1] - U[0]) / (2 * thickness * field)
    assert 0 < change < (m.S * m.rho)**2
    inverse.append(change)
density = 6e28
path_A, path_B = [(3 * np.pi**2)**(1 / 3) * hbar
                  / (e**2 * density**(2 / 3) * m.rho) for m in (A, B)]
loss_A = 0.40
assert TA > B.S / A.S               # A wins even if B transmits perfectly

print("INPUTS (A: rough platinum-like; B: model metal)")
for name, m in (("A", A), ("B", B)):
    print(f"{name} resistivity = {m.rho*1e8:.0f} microohm cm")
    print(f"{name} spin Hall conductivity = {m.S/100:.0f} (hbar/2e) S/cm")
    print(f"{name} spin diffusion length = {m.L*1e9:.1f} nm")
print(f"metal thickness = {thickness*1e9:.1f} nm")
print(f"spin-mixing conductance = {mixing:.1e} S/m^2")
print(f"common electric field = {field/100:.0f} V/cm")
print(f"magnet: thickness = {magnet_t*1e9:.1f} nm, "
      f"resistivity = {magnet_rho*1e8:.0f} microohm cm")
print(f"magnet magnetization = {magnet_M/1000:.0f} kA/m")
print("RESULTS")
for name, m, T, xE, xj, tau in (("A", A, TA, xiE_A, xij_A, tau_A),
                                ("B", B, TB, xiE_B, xij_B, tau_B)):
    print(f"{name} spin Hall angle = {m.S*m.rho:.3f}")
    print(f"{name} transmission T = {T:.4f}")
    print(f"{name} xi_j = {xj:.4f}")
    print(f"{name} xi_E = {xE/100:.1f} S/cm")
    print(f"{name} current density = {field/m.rho/1e10:.2f} MA/cm^2")
    print(f"{name} torque per area = {tau*1e6:.3f} microJ/m^2")
    print(f"{name} equivalent field = {tau/(magnet_M*magnet_t)*1e3:.3f} mT")
print("TORQUE RATIOS B/A")
print(f"bulk limit T=1: equal field {B.S/A.S:.3f}, "
      f"equal current density {B.S*B.rho/(A.S*A.rho):.3f}")
print(f"equal field = {r_field:.3f}")
print(f"equal current density in metal = {r_current:.3f}")
print(f"resistivity ratio = {B.rho/A.rho:.3f}")
print(f"equal power per volume in metal = {r_power:.3f}")
print(f"equal total current, with magnet = {r_total_current:.3f}")
print(f"equal total power, with magnet = {r_total_power:.3f}")
print(f"reversal window for S of B = {S_low/100:.0f} to "
      f"{S_high/100:.0f} (hbar/2e) S/cm")
print("NEGLECTED EFFECTS AND LIMITS")
print(f"strip length, width = {length*1e9:.0f}, {width*1e9:.0f} nm")
print(f"strip resistance A, B = {R_A:.1f}, {R_B:.1f} ohm")
print(f"source resistance for equal torque = {R_cross:.0f} ohm")
print(f"ratio B/A with 1000 ohm source = {driven_ratio(1000):.3f}")
print(f"oxide: {oxide_t*1e9:.0f} nm, {oxide_k:.1f} W/(m K) (rough)")
print(f"heating A, B = {heat_A:.2f}, {heat_B:.2f} K")
print(f"A warmed by {warming:.0f} K at {temp_coeff:.3f} per K (rough): "
      f"ratio B/A = {r_warm:.3f}")
print(f"inverse spin Hall current change A, B = "
      f"{100*inverse[0]:.2f}, {100*inverse[1]:.2f} percent")
print(f"assumed carrier density = {density/1e6:.1e} cm^-3 (rough)")
print(f"mean free path A, B = {path_A*1e9:.1f}, {path_B*1e9:.1f} nm")
print(f"T of A sufficient even for perfect B = {B.S/A.S:.3f}")
print(f"ratio B/A if A loses {100*loss_A:.0f} percent of torque = "
      f"{r_field/(1-loss_A):.3f}")
print(f"loss in A alone that cancels reversal = {100*(1-r_field):.1f} percent")
print(f"extra xi_E in B that cancels reversal = {(xiE_A-xiE_B)/100:.0f} S/cm")
print("verified")
```

Output:

```
INPUTS (A: rough platinum-like; B: model metal)
A resistivity = 25 microohm cm
A spin Hall conductivity = 4000 (hbar/2e) S/cm
A spin diffusion length = 3.0 nm
B resistivity = 200 microohm cm
B spin Hall conductivity = 1000 (hbar/2e) S/cm
B spin diffusion length = 1.5 nm
metal thickness = 5.0 nm
spin-mixing conductance = 1.0e+15 S/m^2
common electric field = 250 V/cm
magnet: thickness = 1.0 nm, resistivity = 100 microohm cm
magnet magnetization = 1000 kA/m
RESULTS
A spin Hall angle = 0.100
A transmission T = 0.3920
A xi_j = 0.0392
A xi_E = 1567.8 S/cm
A current density = 10.00 MA/cm^2
A torque per area = 1.290 microJ/m^2
A equivalent field = 1.290 mT
B spin Hall angle = 0.200
B transmission T = 0.7964
B xi_j = 0.1593
B xi_E = 796.4 S/cm
B current density = 1.25 MA/cm^2
B torque per area = 0.655 microJ/m^2
B equivalent field = 0.655 mT
TORQUE RATIOS B/A
bulk limit T=1: equal field 0.250, equal current density 2.000
equal field = 0.508
equal current density in metal = 4.063
resistivity ratio = 8.000
equal power per volume in metal = 1.437
equal total current, with magnet = 3.048
equal total power, with magnet = 1.244
reversal window for S of B = 246 to 1969 (hbar/2e) S/cm
NEGLECTED EFFECTS AND LIMITS
strip length, width = 400, 100 nm
strip resistance A, B = 190.5, 1142.9 ohm
source resistance for equal torque = 275 ohm
ratio B/A with 1000 ohm source = 1.693
oxide: 100 nm, 1.4 W/(m K) (rough)
heating A, B = 0.94, 0.16 K
A warmed by 60 K at 0.003 per K (rough): ratio B/A = 0.450
inverse spin Hall current change A, B = 0.66, 1.34 percent
assumed carrier density = 6.0e+22 cm^-3 (rough)
mean free path A, B = 3.3, 0.4 nm
T of A sufficient even for perfect B = 0.250
ratio B/A if A loses 40 percent of torque = 0.847
loss in A alone that cancels reversal = 49.2 percent
extra xi_E in B that cancels reversal = 771 S/cm
verified
```
